# Diffuse transmission of a hole fifty diameters deep: the long-tube estimate: test program

```python
# Result under test: diffuse free-molecular transmission of a long cylindrical
# hole, W = 8 a / (3 L) = 4 d / (3 L), where a = radius, d = 2 a, L = length.
# Particles enter with a cosine-law flux and leave the wall by the cosine law.
# Lengths in the transport calculations are in units of the radius a.
# wall_loss = loss probability per wall hit; bottom_reaction = probability of
# consumption per arrival at the bottom (1 means an open or absorbing end).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import toeplitz


def long_tube(aspect_ratio):
    return 4.0 / (3.0 * aspect_ratio)


def disc_view(x):
    """Fraction of cosine emission from a disc reaching an equal coaxial disc."""
    return 2.0 / (x * x + 2.0 + x * np.sqrt(x * x + 4.0))


def solve_hole(length, wall_loss=0.0, bottom_reaction=1.0, ring=0.1):
    """Consumed fraction, and consumption probability after emission by each ring."""
    n = int(round(length / ring))
    view = disc_view(ring * np.arange(n + 1))
    m = np.arange(n)
    exchange = (disc_view(np.abs(m - 1) * ring) - 2 * disc_view(m * ring)
                + disc_view((m + 1) * ring)) / (2 * ring)
    exchange[0] += 1.0
    mouth_to_ring = view[:-1] - view[1:]
    bottom_to_ring = mouth_to_ring[::-1]
    keep = 1.0 - wall_loss
    matrix = np.eye(n + 1)
    matrix[:n, :n] -= keep * toeplitz(exchange)
    matrix[:n, n] = -bottom_to_ring / (2 * ring)
    matrix[n, :n] = -(1 - bottom_reaction) * keep * bottom_to_ring
    source = np.zeros(n + 1)
    source[n] = bottom_reaction
    prob = np.linalg.solve(matrix, source)
    fraction = view[-1] * prob[n] + keep * mouth_to_ring @ prob[:n]
    return fraction, prob[:n]


def simulate(length, particles, rng):
    """Follow particles; return counts of transmitted and of all exits by wall hits."""
    r = np.sqrt(rng.random(particles))
    phi = 2 * np.pi * rng.random(particles)
    sin2 = 1.0 - rng.random(particles)
    chord = -r * np.cos(phi) + np.sqrt(1 - (r * np.sin(phi)) ** 2)
    z = chord * np.sqrt((1 - sin2) / sin2)
    transmitted, exits = [], []
    while True:
        through = np.count_nonzero(z >= length)
        inside = (z > 0) & (z < length)
        transmitted.append(through)
        exits.append(z.size - np.count_nonzero(inside))
        z = z[inside]
        if z.size == 0:
            return np.array(transmitted), np.array(exits)
        sin2 = rng.random(z.size)
        axial = np.sqrt(sin2) * np.cos(2 * np.pi * rng.random(z.size))
        normal = np.sqrt(1 - sin2)
        z = z + axial * 2 * normal / (1 - axial ** 2)


# ---- inputs of the example (rough typical or chosen values) ----
diameter_nm, depth_nm = 100.0, 5000.0
total_mTorr, radical_mTorr, temperature = 20.0, 1.0, 350.0
fluorine_mass_u, collision_diameter_nm = 18.998, 0.4
wall_loss, bottom_reaction = 0.001, 0.1
aspect = depth_nm / diameter_nm
length = 2 * aspect
W_long = long_tube(aspect)

# ---- geometry of flights through a cross-section ----
def back_distance(phi, r):
    return -r * np.cos(phi) + np.sqrt(max(0.0, 1 - (r * np.sin(phi)) ** 2))

chord_integral = dblquad(lambda phi, r: 4 * np.pi * r * back_distance(phi, r),
                         0, 1, 0, np.pi, epsabs=1e-8)[0]
assert abs(chord_integral - 16 * np.pi / 3) < 1e-5
angle_integral = quad(lambda t: np.sin(t) * np.cos(t) / np.tan(t), 0, np.pi)[0]
slope_coefficient = chord_integral * angle_integral / np.pi ** 2
assert abs(slope_coefficient / length - W_long) < 1e-6
for gap in (0.7, 3.0):
    direct = dblquad(lambda phi, r: 2 * r / np.pi * back_distance(phi, r) ** 2
                     / (back_distance(phi, r) ** 2 + gap ** 2),
                     0, 1, 0, np.pi, epsabs=1e-8)[0]
    assert abs(direct - disc_view(gap)) < 1e-5

# ---- full solution of the wall balance ----
W_full, to_bottom = solve_hole(length)
W_fine, _ = solve_hole(length, ring=0.05)
assert abs(W_full / W_fine - 1) < 2e-3      # ring-width error, second order
wall_flux = 1 - to_bottom                   # flux on wall / flux at mouth
depth_fraction = (np.arange(wall_flux.size) + 0.5) / wall_flux.size
profile_error = np.max(np.abs(wall_flux - (1 - depth_fraction)))
assert profile_error < 0.05
assert np.max(np.abs(wall_flux + wall_flux[::-1] - 1)) < 1e-8
# the default ring width makes these full values roughly 0.1 percent too high,
# so their last printed digit is not reliable
ratios = [5, 10, 20, 50, 100]
full_values = [solve_hole(2.0 * q)[0] for q in ratios]
excess = [long_tube(q) / w - 1 for q, w in zip(ratios, full_values)]
assert all(x > y > 0 for x, y in zip(excess, excess[1:]))
assert excess[3] < 0.10 and excess[4] < 0.05

# ---- particle simulation, independent of the ring solution ----
rng = np.random.default_rng(12345)
particles = 300000
through, exits = simulate(length, particles, rng)
hits = np.arange(exits.size)
W_sim = through.sum() / particles
W_sim_error = np.sqrt(W_sim * (1 - W_sim) / particles)
assert abs(W_sim - W_fine) < 4 * W_sim_error
mean_hits = (hits * exits).sum() / particles
hits_error = np.sqrt(((hits ** 2 * exits).sum() / particles - mean_hits ** 2)
                     / particles)
assert abs(mean_hits - length) < 4 * hits_error
W_loss, _ = solve_hole(length, wall_loss=wall_loss)
weight = (1 - wall_loss) ** hits
W_loss_sim = (through * weight).sum() / particles
W_loss_error = np.sqrt(((through * weight ** 2).sum() / particles
                        - W_loss_sim ** 2) / particles)
assert abs(W_loss_sim - W_loss) < 4 * W_loss_error

# ---- bottom that consumes only part of the arrivals ----
W_bottom, _ = solve_hole(length, bottom_reaction=bottom_reaction)
formula_bottom = (W_full * bottom_reaction
                  / (W_full + bottom_reaction - W_full * bottom_reaction))
# if re-emission is spread evenly over the bottom, it mirrors entry at the mouth;
# the ring solution assumes this too, so the assertion does not test it
assert abs(W_bottom / formula_bottom - 1) < 1e-6

# ---- gas quantities ----
pascal_per_mTorr = const.torr * 1e-3
kT = const.k * temperature
mass = fluorine_mass_u * const.atomic_mass
pressure = radical_mTorr * pascal_per_mTorr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
one_way = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(pressure / kT * np.sqrt(kT / mass) * one_way / flux - 1) < 1e-7
v1, v2 = rng.normal(size=(2, 300000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01
free_path = kT / (np.sqrt(2) * np.pi * (collision_diameter_nm * 1e-9) ** 2
                  * total_mTorr * pascal_per_mTorr)
assert free_path > 100 * depth_nm * 1e-9
area = np.pi * (diameter_nm * 1e-9) ** 2 / 4
entering = flux * area

# ---- printed numbers ----
print(f"Hole diameter: {diameter_nm:.0f} nm")
print(f"Hole depth: {depth_nm:.0f} nm")
print(f"Depth / diameter: {aspect:.0f}")
print(f"Total pressure: {total_mTorr:.0f} mTorr")
print(f"Fluorine-atom partial pressure: {radical_mTorr:.0f} mTorr")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Fluorine atomic mass: {fluorine_mass_u:.3f} u")
print(f"Chord integral / a^3, quadrature: {chord_integral:.5f}")
print(f"Chord integral / a^3, 16 pi/3: {16 * np.pi / 3:.5f}")
print(f"Long-tube transmission: {W_long:.5f} = {100 * W_long:.2f} percent")
print(f"Full transmission, ring solution: {W_fine:.5f} = {100 * W_fine:.2f} percent")
print(f"Full transmission, simulation: {W_sim:.5f} +/- {W_sim_error:.5f}")
print(f"Simulated particles: {particles}")
print(f"Long-tube value above full value: {100 * (W_long / W_fine - 1):.1f} percent")
for q, w, e in zip(ratios, full_values, excess):
    print(f"L/d = {q}: long-tube {long_tube(q):.4f}, full {w:.4f}, "
          f"excess {100 * e:.1f} percent")
print(f"Direct line-of-sight fraction: {100 * disc_view(length):.4f} percent")
print(f"Wall flux / mouth flux, top ring: {wall_flux[0]:.3f}")
print(f"Wall flux / mouth flux, lowest ring: {wall_flux[-1]:.3f}")
print(f"Largest departure from linear wall profile: {profile_error:.3f}")
print(f"Mean wall hits, L/a: {length:.0f}")
print(f"Mean wall hits, simulation: {mean_hits:.1f} +/- {hits_error:.1f}")
print(f"Entering flux: {flux * 1e-4:.3e} atoms/(cm2 s)")
print(f"Hole area: {area * 1e4:.3e} cm2")
print(f"Atoms entering: {entering:.3e} per s")
print(f"Atoms reaching bottom, long-tube: {entering * W_long:.3e} per s")
print(f"Atoms reaching bottom, full: {entering * W_fine:.3e} per s")
print(f"Collision diameter (rough): {collision_diameter_nm:.1f} nm")
print(f"Mean free path: {free_path * 1e3:.2f} mm")
print(f"Mean free path / hole depth: {free_path / (depth_nm * 1e-9):.0f}")
print(f"Mean free path / hole diameter: {free_path / (diameter_nm * 1e-9):.0f}")
print(f"Wall loss per hit (chosen): {wall_loss}")
print(f"Transmission with wall loss, rings: {100 * W_loss:.2f} percent")
print(f"Transmission with wall loss, simulation: {100 * W_loss_sim:.2f} "
      f"+/- {100 * W_loss_error:.2f} percent")
print(f"With wall loss / without: {W_loss / W_full:.2f}")
print(f"Bottom reaction probability (chosen): {bottom_reaction}")
print(f"Fraction consumed at that bottom: {100 * W_bottom:.2f} percent")
print("OK")
```

It prints:

```
Hole diameter: 100 nm
Hole depth: 5000 nm
Depth / diameter: 50
Total pressure: 20 mTorr
Fluorine-atom partial pressure: 1 mTorr
Gas temperature: 350 K
Fluorine atomic mass: 18.998 u
Chord integral / a^3, quadrature: 16.75516
Chord integral / a^3, 16 pi/3: 16.75516
Long-tube transmission: 0.02667 = 2.67 percent
Full transmission, ring solution: 0.02528 = 2.53 percent
Full transmission, simulation: 0.02509 +/- 0.00029
Simulated particles: 300000
Long-tube value above full value: 5.5 percent
L/d = 5: long-tube 0.2667, full 0.1911, excess 39.6 percent
L/d = 10: long-tube 0.1333, full 0.1094, excess 21.9 percent
L/d = 20: long-tube 0.0667, full 0.0595, excess 12.1 percent
L/d = 50: long-tube 0.0267, full 0.0253, excess 5.4 percent
L/d = 100: long-tube 0.0133, full 0.0130, excess 2.9 percent
Direct line-of-sight fraction: 0.0100 percent
Wall flux / mouth flux, top ring: 0.988
Wall flux / mouth flux, lowest ring: 0.012
Largest departure from linear wall profile: 0.014
Mean wall hits, L/a: 100
Mean wall hits, simulation: 99.7 +/- 0.7
Entering flux: 4.308e+17 atoms/(cm2 s)
Hole area: 7.854e-11 cm2
Atoms entering: 3.383e+07 per s
Atoms reaching bottom, long-tube: 9.022e+05 per s
Atoms reaching bottom, full: 8.553e+05 per s
Collision diameter (rough): 0.4 nm
Mean free path: 2.55 mm
Mean free path / hole depth: 510
Mean free path / hole diameter: 25494
Wall loss per hit (chosen): 0.001
Transmission with wall loss, rings: 0.85 percent
Transmission with wall loss, simulation: 0.84 +/- 0.01 percent
With wall loss / without: 0.34
Bottom reaction probability (chosen): 0.1
Fraction consumed at that bottom: 2.06 percent
OK
```
